# Soft mode coupled to slow Debye relaxation: phonon and central peak: test program

```python
"""
Soft oscillator Q coupled to a slow Debye variable y (hbar = k_B = 1):
  1/chi(w) = W0^2 + delta^2 - w^2 - i*gamma*w - delta^2/(1 - i*w*tau)
W0^2  : static stiffness, zero at the stability limit T0
delta : coupling (a frequency); tau : Debye time; gamma : phonon damping
Result under test: as W0^2 -> 0 a central peak of half-width
W0^2/(gamma + tau*delta^2) and height 2T(gamma + tau*delta^2)/W0^4 diverges,
while the phonon pole stays at sqrt(delta^2 - (gamma - 1/tau)^2/4),
provided that this root is real.  Q is mass-weighted.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh, solve_continuous_lyapunov


def chi(w, w0sq, delta, tau, gamma):
    return 1 / (w0sq + delta**2 - w**2 - 1j * gamma * w
                - delta**2 / (1 - 1j * w * tau))


def spectrum(w, w0sq, delta, tau, gamma, temp):
    return 2 * temp * chi(w, w0sq, delta, tau, gamma).imag / w


def drift(w0sq, delta, tau, gamma):
    """Equations of motion of (Q, P, y) from the energy and the friction."""
    return np.array([[0, 1, 0],
                     [-(w0sq + delta**2), -gamma, delta],
                     [delta / tau, 0, -1 / tau]], dtype=float)


def modes(w0sq, delta, tau, gamma):
    """Slow rate, phonon pole, static weights of central and phonon parts."""
    s, vec = np.linalg.eig(drift(w0sq, delta, tau, gamma))
    residue = vec[0, :] * np.linalg.inv(vec)[:, 1]
    weight = -residue / s
    slow = np.argmin(abs(s))
    others = [i for i in range(3) if i != slow]
    phonon = s[others[np.argmax(s[others].imag)]]
    return (-s[slow].real, phonon, weight[slow].real,
            weight[others].sum().real)


def phonon_maximum(w0sq, delta, tau, gamma):
    """Frequency of a separate maximum of the spectrum, or None."""
    w = np.linspace(0.1 * delta, 2 * delta, 40001)
    f = spectrum(w, w0sq, delta, tau, gamma, 1.0)
    inside = np.where((f[1:-1] > f[:-2]) & (f[1:-1] > f[2:]))[0] + 1
    return w[inside[0]] if len(inside) else None


# ---- Test 1: explicit quantum bath of harmonic oscillators ----
delta, tau, gamma, w0sq, temp = 1.0, 5.0, 0.3, 0.3, 0.7
cutoff = 100.0
edge = np.linspace(0, np.arcsinh(2000.0), 1201)
nu = np.sinh((edge[1:] + edge[:-1]) / 2)
dnu = np.diff(np.sinh(edge))
c2_slow = 2 / np.pi * nu**2 * delta**2 * tau / (1 + (nu * tau)**2) * dnu
c2_fast = 2 / np.pi * nu**2 * gamma / (1 + (nu / cutoff)**2) * dnu


def bath_matrix(stiffness):
    mat = np.diag(np.concatenate(([0.0], nu**2)))
    mat[0, 0] = stiffness + delta**2 + np.sum(c2_fast / nu**2)
    mat[0, 1:] = mat[1:, 0] = -np.sqrt(c2_slow + c2_fast)
    return mat


eigval, eigvec = eigh(bath_matrix(w0sq))
assert eigval[0] > 0
freq, share = np.sqrt(eigval), eigvec[0]**2
times = np.linspace(0.5, 60, 120)
bath_response = np.sin(np.outer(times, freq)) @ (share / freq)
s_all, v_all = np.linalg.eig(drift(w0sq, delta, tau, gamma))
res_all = v_all[0, :] * np.linalg.inv(v_all)[:, 1]
pole_response = (np.exp(np.outer(times, s_all)) @ res_all).real
bath_error = np.max(abs(bath_response - pole_response))
# Finite memory of the fast bath shifts the inertia by gamma/cutoff = 0.3 %.
assert bath_error < 0.01

thermal = share / (2 * freq * np.tanh(freq / (2 * temp)))
bath_variance = thermal.sum()


def variance_density(w):
    return (chi(w, w0sq, delta, tau, gamma).imag
            / np.tanh(w / (2 * temp)) / np.pi)


fdt_variance = sum(quad(variance_density, a, b, limit=300)[0]
                   for a, b in ((1e-9, 0.3), (0.3, 3), (3, 50), (50, np.inf)))
assert abs(bath_variance / fdt_variance - 1) < 0.01
rate, _, central, _ = modes(w0sq, delta, tau, gamma)
late = 30.0
bath_late = np.sum(thermal * np.cos(freq * late))
assert abs(bath_late / (temp * central * np.exp(-rate * late)) - 1) < 0.01
assert eigh(bath_matrix(0.01), eigvals_only=True)[0] > 0
assert eigh(bath_matrix(-0.01), eigvals_only=True)[0] < 0

# ---- Test 2: Langevin matrix against the susceptibility ----
noise = np.diag([0, 2 * gamma * temp, 2 * temp / tau])
mat = drift(w0sq, delta, tau, gamma)
for w in (0.0, 0.02, 0.3, 1.1, 2.5):
    green = np.linalg.inv(-1j * w * np.eye(3) - mat)
    direct = (green @ noise @ green.conj().T)[0, 0].real
    if w == 0:
        formula = 2 * temp * (gamma + tau * delta**2) / w0sq**2
    else:
        formula = spectrum(w, w0sq, delta, tau, gamma, temp)
    assert abs(direct / formula - 1) < 1e-9
covariance = solve_continuous_lyapunov(mat, -noise)
assert abs(covariance[0, 0] * w0sq / temp - 1) < 1e-9

# ---- Test 3: cubic polynomial and the only route to instability ----
rng = np.random.default_rng(4)
for _ in range(1000):
    d, t, g = np.exp(rng.uniform(-2, 2, 3))
    k = rng.uniform(-0.9, 2) * d**2
    m = drift(k, d, t, g)
    cubic = np.array([t, 1 + g * t, g + t * (d**2 + k), k])
    assert np.allclose(t * np.poly(m), cubic, rtol=1e-7, atol=1e-8)
    assert (np.linalg.eigvals(m).real.max() < 0) == (k > 0)

# ---- Test 4: limits at the transition ----
tiny = 1e-6
for d, t, g in ((1.0, 5.0, 0.3), (1.0, 2.0, 0.8), (1.3, 20.0, 0.1)):
    lam, pole, w_c, w_p = modes(tiny, d, t, g)
    b = g + t * d**2
    assert abs(lam * b / tiny - 1) < 1e-4
    assert abs(w_c * tiny - 1) < 1e-4
    assert abs(w_p / ((t**2 * d**2 - 1) / b**2) - 1) < 1e-4
    assert abs(pole.imag / np.sqrt(d**2 - (g - 1 / t)**2 / 4) - 1) < 1e-4
    assert abs(-2 * pole.real / (g + 1 / t) - 1) < 1e-4
# Fast relaxation: no oscillating pole is left at the transition.
assert np.max(abs(np.linalg.eigvals(drift(tiny, 1.0, 0.3, 0.0)).imag)) < 1e-9
# Very slow relaxation: the classical spectrum has a separate phonon maximum
# only for gamma^2 < 2 delta^2.
assert abs(phonon_maximum(0, 1.0, 1e5, 0.6) - np.sqrt(1 - 0.18)) < 1e-3
assert phonon_maximum(0, 1.0, 1e5, 1.5) is None

# ---- Worked example: rough values, regime of cubic barium titanate ----
kb = const.k / const.e                      # eV/K
hbar_ev = const.hbar / const.e              # eV s
T0, curie = 390.0, 1.5e5                    # K
plasma, delta, gamma, rate_y = 0.18, 0.008, 0.005, 0.0006   # eV
tau = 1 / rate_y                            # 1/eV
slope = plasma**2 / curie                   # eV^2/K
print("INPUTS (rough, barium titanate regime)")
print(f"T0 = {T0:.0f} K, Curie constant = {curie:.2e} K")
print(f"mode strength hbar*Omega_p = {plasma:.3f} eV")
print(f"delta = {delta:.4f} eV, Gamma = {gamma:.4f} eV")
print(f"hbar/tau = {rate_y:.4f} eV (tau = {hbar_ev/rate_y*1e12:.2f} ps)")
print(f"slope A = {slope:.3e} eV^2/K")
print(f"delta*tau = {delta*tau:.2f}, Gamma*tau = {gamma*tau:.2f}")
print(f"shift of stability limit delta^2/A = {delta**2/slope:.0f} K")

print("POLES: T-T0 (K), Omega_0, Omega_inf, phonon Re, half-width,")
print("  spectral maximum, central half-width (all eV)")
rows = []
for dT in (100, 30, 10, 3, 1):
    k = slope * dT
    lam, pole, w_c, w_p = modes(k, delta, tau, gamma)
    top = phonon_maximum(k, delta, tau, gamma)
    assert top is not None
    T_ev = kb * (T0 + dT)
    s0 = 2 * T_ev * (gamma + tau * delta**2) / k**2
    ratio = s0 / spectrum(top, k, delta, tau, gamma, T_ev)
    rows.append((dT, k, lam, pole, w_c, w_p, s0, ratio))
    print(f"{dT:4d} {np.sqrt(k):.5f} {np.sqrt(k+delta**2):.5f} "
          f"{pole.imag:.5f} {-pole.real:.5f} {top:.5f} {lam:.3e}")
print("WEIGHTS: T-T0 (K), permittivity total, central, phonon,")
print("  S(0) (1/eV^2), S(0)/S(phonon maximum)")
for dT, k, lam, pole, w_c, w_p, s0, ratio in rows:
    assert abs((w_c + w_p) * k - 1) < 1e-8
    print(f"{dT:4d} {plasma**2/k:.0f} {plasma**2*w_c:.0f} "
          f"{plasma**2*w_p:.1f} {s0:.3e} {ratio:.3e}")

at_T0 = np.sqrt(delta**2 - (gamma - rate_y)**2 / 4)
top0 = phonon_maximum(0, delta, tau, gamma)
assert top0 is not None
remain = plasma**2 * (tau**2 * delta**2 - 1) / (gamma + tau * delta**2)**2
print("AT T0")
print(f"phonon pole frequency = {at_T0:.5f} eV "
      f"({at_T0/hbar_ev/2/np.pi*1e-12:.2f} THz)")
print(f"phonon half-width = {(gamma+rate_y)/2:.5f} eV")
print(f"oscillation threshold for delta = {abs(gamma-rate_y)/2:.5f} eV")
print(f"spectral maximum = {top0:.5f} eV")
print(f"slow-limit maximum = {np.sqrt(delta**2-gamma**2/2):.5f} eV")
print(f"phonon share of permittivity = {remain:.1f}")

dT, k, lam, pole, w_c, w_p, s0, ratio = rows[2]
T_use = T0 + dT
T_ev = kb * T_use
approx = k / (gamma + tau * (delta**2 + k))
print(f"AT T0 + {dT} K (rough place of the real first-order jump)")
print(f"central half-width = {lam:.3e} eV "
      f"({lam/hbar_ev/2/np.pi*1e-9:.2f} GHz)")
print(f"its leading formula = {approx:.3e} eV")

print("NEGLECTED EFFECTS at the same temperature")
stiff, q_light = 0.03, 0.006                # eV angstrom, 1/angstrom
print(f"rough branch slope = {stiff:.3f} eV angstrom, "
      f"q = {q_light:.3f} 1/angstrom")
print(f"dispersion raises Omega_0^2 by {100*(stiff*q_light)**2/k:.2f} %")
barrier = 0.1                               # eV
change = np.exp(barrier / kb * (1 / T0 - 1 / T_use)) - 1
print(f"tau longer at T0 by {100*change:.1f} % "
      f"(rough barrier {barrier:.1f} eV)")
print(f"thermal energy kT = {T_ev:.5f} eV")
for name, energy in (("phonon", pole.imag), ("central", lam)):
    x = energy / (2 * T_ev)
    print(f"quantum correction to S, {name} = {x/np.tanh(x)-1:.1e}")
fraction = 0.1
static = np.array([[k + delta**2, -delta], [-delta, 1.0]])
dipole = np.array([1.0, fraction / delta])
gain = k * dipole @ np.linalg.solve(static, dipole)
print(f"dipole on y, {fraction:.1f} of that on Q: permittivity x {gain:.3f}")
xi = stiff / np.sqrt(k)                     # angstrom
volume = (2 * xi * 1e-10)**3                # m^3
p_rms = np.sqrt(const.k * T_use * const.epsilon_0 * plasma**2 / k / volume)
p_spont = 26.0                              # uC/cm^2, rough
print(f"correlation length = {xi:.1f} angstrom")
print(f"rms polarization in cube of twice that edge < "
      f"{p_rms*100:.1f} uC/cm2")
print(f"ratio of this upper bound to rough spontaneous {p_spont:.0f} uC/cm2 = "
      f"{p_rms*100/p_spont:.2f}")
print("TESTS")
print(f"largest bath-response error (model units) = {bath_error:.1e}")
print(f"quantum variance, bath / integral = {bath_variance/fdt_variance:.5f}")
print("verified")
```

Printed output:

```
INPUTS (rough, barium titanate regime)
T0 = 390 K, Curie constant = 1.50e+05 K
mode strength hbar*Omega_p = 0.180 eV
delta = 0.0080 eV, Gamma = 0.0050 eV
hbar/tau = 0.0006 eV (tau = 1.10 ps)
slope A = 2.160e-07 eV^2/K
delta*tau = 13.33, Gamma*tau = 8.33
shift of stability limit delta^2/A = 296 K
POLES: T-T0 (K), Omega_0, Omega_inf, phonon Re, half-width,
  spectral maximum, central half-width (all eV)
 100 0.00465 0.00925 0.00896 0.00273 0.00844 1.476e-04
  30 0.00255 0.00840 0.00809 0.00277 0.00745 5.313e-05
  10 0.00147 0.00813 0.00783 0.00279 0.00714 1.877e-05
   3 0.00080 0.00804 0.00773 0.00280 0.00702 5.750e-06
   1 0.00046 0.00801 0.00771 0.00280 0.00699 1.928e-06
WEIGHTS: T-T0 (K), permittivity total, central, phonon,
  S(0) (1/eV^2), S(0)/S(phonon maximum)
 100 1500 1141 358.9 2.021e+07 1.029e+02
  30 5000 4576 424.5 1.925e+08 9.387e+02
  10 15000 14553 447.2 1.650e+09 7.917e+03
   3 50000 49544 455.6 1.801e+10 8.590e+04
   1 150000 149542 458.1 1.613e+11 7.677e+05
AT T0
phonon pole frequency = 0.00769 eV (1.86 THz)
phonon half-width = 0.00280 eV
oscillation threshold for delta = 0.00220 eV
spectral maximum = 0.00697 eV
slow-limit maximum = 0.00718 eV
phonon share of permittivity = 459.3
AT T0 + 10 K (rough place of the real first-order jump)
central half-width = 1.877e-05 eV (4.54 GHz)
its leading formula = 1.874e-05 eV
NEGLECTED EFFECTS at the same temperature
rough branch slope = 0.030 eV angstrom, q = 0.006 1/angstrom
dispersion raises Omega_0^2 by 1.50 %
tau longer at T0 by 7.7 % (rough barrier 0.1 eV)
thermal energy kT = 0.03447 eV
quantum correction to S, phonon = 4.3e-03
quantum correction to S, central = 2.5e-08
dipole on y, 0.1 of that on Q: permittivity x 1.210
correlation length = 20.4 angstrom
rms polarization in cube of twice that edge < 10.4 uC/cm2
ratio of this upper bound to rough spontaneous 26 uC/cm2 = 0.40
TESTS
largest bath-response error (model units) = 2.4e-03
quantum variance, bath / integral = 0.99991
verified
```
